# Resistivity of a diffuse circular wire by a finite two-dimensional quadrature: a program that tests the result

```python
# Result under test: relative conductivity S = sigma/sigma0 = rho0/rho of a
# circular wire with a fully diffuse wall and a spherical Fermi surface,
#   S(kappa) = (12/pi) int_0^1 du sqrt(1-u^2) int_0^{pi/2} dtheta
#              sin(theta) cos(theta)^2 [1 - exp(-kappa u / sin(theta))].
# kappa = d/lambda: diameter over bulk mean free path
# theta: angle of the velocity to the wire axis
# u: backward distance to the wall in the cross-section, divided by d
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.special import jv

PI = np.pi


def unit_nodes(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def angle_nodes(n, power=3):
    x, w = unit_nodes(n)
    return PI / 2 * x**power, PI / 2 * power * x**(power - 1) * w


def wire_ratio(kappa, n=120, power=3):
    """S by the finite two-dimensional quadrature, with u = sin(phi)."""
    a, w = angle_nodes(n, power)
    phi, theta = a[:, None], a[None, :]
    lost = -np.expm1(-kappa * np.sin(phi) / np.sin(theta))
    f = np.cos(phi)**2 * np.sin(theta) * np.cos(theta)**2 * lost
    return 12 / PI * (w @ f @ w)


# --- Boltzmann equation: finite differences of the Chambers solution ---
def wall_distance(x, y, psi, radius=0.5):
    """Backward in-plane distance from (x, y) to the wall."""
    along = x * np.cos(psi) + y * np.sin(psi)
    inside = radius**2 - x**2 - y**2 + along**2
    return along + np.sqrt(np.maximum(inside, 0.0))


def chambers_g(x, y, psi, theta, mfp):
    return -np.expm1(-wall_distance(x, y, psi) / (mfp * np.sin(theta)))


rng = np.random.default_rng(4)
boltzmann_residual = 0.0
for _ in range(40):
    r, place, psi = 0.4 * rng.random(), *(2 * PI * rng.random(2))
    theta, mfp, h = 0.3 + rng.random(), 0.5 + rng.random(), 1e-5
    x, y = r * np.cos(place), r * np.sin(place)
    gx = (chambers_g(x + h, y, psi, theta, mfp)
          - chambers_g(x - h, y, psi, theta, mfp)) / (2 * h)
    gy = (chambers_g(x, y + h, psi, theta, mfp)
          - chambers_g(x, y - h, psi, theta, mfp)) / (2 * h)
    drift = mfp * np.sin(theta) * (np.cos(psi) * gx + np.sin(psi) * gy)
    res = drift + chambers_g(x, y, psi, theta, mfp) - 1
    boltzmann_residual = max(boltzmann_residual, abs(res))
assert boltzmann_residual < 1e-6
# electrons leaving the wall at (0.5, 0) inward carry no deviation
assert abs(chambers_g(0.5, 0.0, 0.8 * PI, 0.7, 1.0)) < 1e-12


# --- Chambers average from the wall geometry, three dimensions ---
def ratio_from_geometry(kappa, n=48):
    a, wa = angle_nodes(n, 1)
    theta, wt = angle_nodes(n, 1)
    psi = np.concatenate([a, a + PI / 2])
    wp = np.concatenate([wa, wa]) / PI
    radius = 0.5 * np.sin(a)
    wr = 2 * np.sin(a) * np.cos(a) * wa
    s = wall_distance(radius[:, None], 0.0, psi[None, :])
    total = 0.0
    for th, weight in zip(theta, wt):
        g = -np.expm1(-kappa * s / np.sin(th))
        total += 3 * weight * np.sin(th) * np.cos(th)**2 * (wr @ g @ wp)
    return total


geometry_error = max(abs(ratio_from_geometry(k) / wire_ratio(k) - 1)
                     for k in (0.1, 1.0, 10.0))
assert geometry_error < 3e-5


# --- infinite-range form, adaptive integration, and its truncation ---
def ratio_infinite_range(kappa, upper=np.inf):
    def inner(u):
        return quad(lambda t: np.sqrt(t * t - 1) / t**4
                    * np.exp(-kappa * u * t), 1, upper,
                    epsabs=1e-11, epsrel=1e-10, limit=200)[0]
    val = quad(lambda u: np.sqrt(1 - u * u) * inner(u), 0, 1,
               epsabs=1e-10, epsrel=1e-9, limit=200)[0]
    return 1 - 12 / PI * val


infinite_error = max(abs(ratio_infinite_range(k) - wire_ratio(k))
                     for k in (0.01, 1.0, 100.0))
assert infinite_error < 1e-7
T_CUT = 20.0
cut_loss = ratio_infinite_range(0.01, T_CUT) - wire_ratio(0.01)
cut_bound = 1.5 / T_CUT**2
assert 0.5 * cut_bound < cut_loss < cut_bound

# --- limits ---
k_thick = 20.0
thick_coef = (wire_ratio(k_thick) - 1 + 0.75 / k_thick) * k_thick**3
assert abs(thick_coef - 3 / 8) < 0.004
C_LOG = 0.25 + 2 * np.log(2) - np.euler_gamma
k_thin = 0.01
two_terms = k_thin - 3 / 8 * k_thin**2 * (np.log(1 / k_thin) + C_LOG)
thin_coef = (wire_ratio(k_thin) - two_terms) / k_thin**3
assert abs(thin_coef + 2 / 15) < 0.005

# --- table, convergence, interpolation ---
kappas = np.array([0.01, 0.02, 0.05, 0.1, 0.2, 0.5, 1, 2, 5, 10, 20, 50,
                   100.0])
S_table = np.array([wire_ratio(k) for k in kappas])
S_ref = np.array([wire_ratio(k, 200) for k in kappas])
table_error = np.max(np.abs(S_table / S_ref - 1))
assert table_error < 1e-8


def worst_error(n, power):
    vals = np.array([wire_ratio(k, n, power) for k in kappas])
    return np.max(np.abs(vals / S_ref - 1))


rho_table = 1 / S_table
f_table = kappas * (rho_table - 1)
spline = CubicSpline(np.log(kappas), f_table)
fine = np.geomspace(0.01, 100, 161)
rho_fine = np.array([1 / wire_ratio(k) for k in fine])
rho_spline = 1 + spline(np.log(fine)) / fine
spline_error = np.max(np.abs(rho_spline / rho_fine - 1))
assert spline_error < 5e-3
simple_dev = (1 + 1 / fine) / rho_fine - 1
i_low, i_high = np.argmin(simple_dev), np.argmax(simple_dev)

# --- worked example: rough round parameters of a narrow chip line ---
E_F, MFP, D_WIRE, TEMP = 7.0, 40.0, 18.0, 300.0   # eV, nm, nm, K
bohr_nm = sc.value('Bohr radius') * 1e9
hartree_eV = sc.value('Hartree energy in eV')
kF_au = np.sqrt(2 * E_F / hartree_eV)
sigma_au = kF_au**2 * (MFP / bohr_nm) / (3 * PI**2)
sigma_unit = sc.e**2 / (sc.hbar * bohr_nm * 1e-9)     # S/m
rho_bulk = 1e8 / (sigma_au * sigma_unit)             # microohm cm
speed = np.sqrt(2 * E_F * sc.e / sc.m_e)
density = (sc.m_e * speed / sc.hbar)**3 / (3 * PI**2)
drude = density * sc.e**2 * (MFP * 1e-9 / speed) / sc.m_e
assert abs(rho_bulk * drude / 1e8 - 1) < 1e-6
kappa_ex = D_WIRE / MFP
rel_ex = 1 / wire_ratio(kappa_ex)
rel_spline = 1 + float(spline(np.log(kappa_ex))) / kappa_ex
rho_wire = rel_ex * rho_bulk


# --- neglected: partly specular wall (chord by chord) ---
def ratio_specular(kappa, p, n=120):
    a, w = angle_nodes(n)
    phi, th = a[:, None], a[None, :]
    E = np.exp(-kappa * np.sin(phi) / np.sin(th))
    f = (np.sin(th)**2 * np.cos(th)**2 * np.sin(phi)
         * (1 - p) * (1 - E) / (1 - p * E))
    return 1 - 12 / (PI * kappa) * (w @ f @ w)


P_SPEC = 0.5
S_spec = ratio_specular(kappa_ex, P_SPEC)
S_series = (1 - P_SPEC)**2 * sum(
    j * P_SPEC**(j - 1) * wire_ratio(j * kappa_ex) for j in range(1, 61))
assert abs(S_spec - S_series) < 1e-7
assert abs(ratio_specular(kappa_ex, 0.0) - wire_ratio(kappa_ex)) < 1e-7

# --- neglected: grain boundaries across the wire, spacing = diameter ---
R_GRAIN = 0.3
chain_T, n_chain = 1 - R_GRAIN, 25
for _ in range(n_chain - 1):        # incoherent multiple reflections
    chain_T = (chain_T * (1 - R_GRAIN)
               / (1 - (1 - chain_T) * R_GRAIN))
odds = R_GRAIN / (1 - R_GRAIN)
assert abs((1 - chain_T) / chain_T - n_chain * odds) < 1e-9
beta = 2 * MFP / D_WIRE * odds
S_grain = quad(lambda m: 3 * m * m / (1 + beta * m), 0, 1)[0]

# --- neglected: temperature of use, with mean free path ~ 1/T ---
T_HOT = 400.0
bulk_rise = T_HOT / TEMP
wire_rise = bulk_rise / wire_ratio(kappa_ex * bulk_rise) / rel_ex

# --- neglected: transverse quantization, hard-wall modes counted ---
kF_nm = kF_au / bohr_nm
kR = kF_nm * D_WIRE / 2
modes = 0
for m in range(int(kR) + 1):
    vals = jv(m, np.linspace(max(m, 0.1), kR, 4000))
    zeros = int(np.sum(vals[1:] * vals[:-1] < 0))
    modes += zeros * (1 if m == 0 else 2)
modes_classical = kR**2 / 4
assert abs(modes - (modes_classical - kR / 2)) < kR / 4

# --- neglected: thermal smearing and field heating ---
kT = sc.k * TEMP / sc.e
J_LINE = 1.0                                         # MA/cm2
field = rho_wire * 1e-8 * J_LINE * 1e10              # V/m
gain = field * MFP * 1e-9                            # eV
assert gain < 0.01 * kT and kT < 0.01 * E_F

print("d/lambda   rho/rho0      f=(d/lambda)(rho/rho0-1)")
for k, r, f in zip(kappas, rho_table, f_table):
    print(f"{k:8.2f} {r:12.6f} {f:10.6f}")
print(f"Table: largest relative quadrature error {table_error:.1e}")
print("Worst relative error over table: n, cubic map, plain angles")
for n in (10, 20, 40, 80):
    print(f"{n:4d} {worst_error(n, 3):10.1e} {worst_error(n, 1):10.1e}")
print(f"Boltzmann equation residual {boltzmann_residual:.1e}")
print(f"3D geometry vs 2D, relative difference {geometry_error:.1e}")
print(f"Infinite range vs 2D, difference in S {infinite_error:.1e}")
print(f"S at d/lambda=0.01: {wire_ratio(0.01):.8f}")
print(f"Cut at T={T_CUT:.0f}: excess in S {cut_loss:.6f}")
print(f"  bound {cut_bound:.6f}, excess/S {cut_loss/wire_ratio(0.01):.3f}")
print(f"Thick: cubic coefficient at 20: {thick_coef:.5f} (3/8={3/8:.5f})")
print(f"Thin: constant C = {C_LOG:.6f}")
print(f"Thin: cubic coefficient {thin_coef:.5f} (-2/15={-2/15:.5f})")
print(f"Spline: largest relative error in rho {spline_error:.1e}")
print(f"Rule 1+lambda/d: lowest error {100*simple_dev[i_low]:.2f} %"
      f" at d/lambda={fine[i_low]:.3f}")
print(f"  highest error {100*simple_dev[i_high]:.2f} %"
      f" at d/lambda={fine[i_high]:.3f}")
print(f"Example: E_F {E_F:.1f} eV, lambda {MFP:.0f} nm, T {TEMP:.0f} K")
print(f"Diameter {D_WIRE:.0f} nm = {10*D_WIRE:.0f} angstrom")
print(f"d/lambda {kappa_ex:.3f}, k_F {kF_au:.5f} a.u.")
print(f"Bulk conductivity {sigma_au:.4f} a.u.")
print(f"Bulk resistivity {rho_bulk:.4f} microohm cm")
print(f"rho/rho0 direct {rel_ex:.5f}, from table {rel_spline:.5f}")
print(f"Wire resistivity {rho_wire:.4f} microohm cm"
      f" = {rho_wire*100:.2f} ohm angstrom")
print(f"Specular p={P_SPEC}: rho/rho0 {1/S_spec:.4f}")
print(f"Grains R={R_GRAIN}, spacing {D_WIRE:.0f} nm: beta {beta:.4f}")
print(f"  grains alone: rho/rho0 {1/S_grain:.4f}")
print(f"{T_HOT:.0f} K / {TEMP:.0f} K resistivity:"
      f" bulk {bulk_rise:.4f}, wire {wire_rise:.4f}")
print(f"Modes: counted {modes}, classical {modes_classical:.1f}")
print(f"  mode deficit {100*(1-modes/modes_classical):.2f} %")
print(f"kT {kT:.5f} eV, kT/E_F {kT/E_F:.5f}")
print(f"At {J_LINE:.0f} MA/cm2: field {field*1e-8:.3e} MV/cm")
print(f"  energy gained over lambda {gain:.2e} eV, /kT {gain/kT:.2e}")
print("PASS")
```

Printed output:

```
d/lambda   rho/rho0      f=(d/lambda)(rho/rho0-1)
    0.01   102.171576   1.011716
    0.02    51.939211   1.018784
    0.05    21.653346   1.032667
    0.10    11.459407   1.045941
    0.20     6.290776   1.058155
    0.50     3.116666   1.058333
    1.00     2.028960   1.028960
    2.00     1.482279   0.964558
    5.00     1.171922   0.859611
   10.00     1.080634   0.806335
   20.00     1.038910   0.778204
   50.00     1.015225   0.761267
  100.00     1.007556   0.755629
Table: largest relative quadrature error 2.6e-14
Worst relative error over table: n, cubic map, plain angles
  10    6.3e-05    4.7e-03
  20    2.2e-07    5.7e-04
  40    8.3e-11    5.9e-06
  80    1.2e-14    9.1e-08
Boltzmann equation residual 1.4e-10
3D geometry vs 2D, relative difference 2.0e-10
Infinite range vs 2D, difference in S 1.4e-11
S at d/lambda=0.01: 0.00978746
Cut at T=20: excess in S 0.003225
  bound 0.003750, excess/S 0.329
Thick: cubic coefficient at 20: 0.37681 (3/8=0.37500)
Thin: constant C = 1.059079
Thin: cubic coefficient -0.13274 (-2/15=-0.13333)
Spline: largest relative error in rho 1.0e-04
Rule 1+lambda/d: lowest error -4.64 % at d/lambda=0.224
  highest error 2.41 % at d/lambda=4.467
Example: E_F 7.0 eV, lambda 40 nm, T 300 K
Diameter 18 nm = 180 angstrom
d/lambda 0.450, k_F 0.71728 a.u.
Bulk conductivity 13.1346 a.u.
Bulk resistivity 1.6552 microohm cm
rho/rho0 direct 3.35571, from table 3.35575
Wire resistivity 5.5542 microohm cm = 555.42 ohm angstrom
Specular p=0.5: rho/rho0 1.9262
Grains R=0.3, spacing 18 nm: beta 1.9048
  grains alone: rho/rho0 2.3611
400 K / 300 K resistivity: bulk 1.3333, wire 1.0952
Modes: counted 3657, classical 3720.5
  mode deficit 1.71 %
kT 0.02585 eV, kT/E_F 0.00369
At 1 MA/cm2: field 5.554e-06 MV/cm
  energy gained over lambda 2.22e-05 eV, /kT 8.59e-04
PASS
```
